# Thermal Spin Polarization of Trapped Electrons at 9.5 GHz: test program

```python
# Result under test: an unpaired trapped electron at temperature T, resonant at
# frequency nu, has thermal polarization P = tanh(x/2), with x = h nu/(k T).
# P = (lower population - upper population)/(total population).
# Also tested: net absorption, saturation, spin noise, trap occupancy, the
# singlet content of a spin pair, and the effect of spin-spin coupling.
# W: induced transition rate; T1, T2: relaxation times; U: on-site energy;
# J: exchange energy; D: dipolar energy. Magnetic quantities are Gaussian.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.spatial import cKDTree
from scipy.stats import binom

h, hbar, k = const.h * 1e7, const.hbar * 1e7, const.k * 1e7   # erg s, erg/K
c = const.c * 100                                             # cm/s
charge = const.e * const.c * 10                               # esu
mass = const.m_e * 1000                                       # g
mu_B = charge * hbar / (2 * mass * c)                         # erg/G
assert np.isclose(mu_B, const.physical_constants["Bohr magneton"][0] * 1e3,
                  rtol=1e-7)
eV = const.e * 1e7                                            # erg
g = abs(const.physical_constants["electron g factor"][0])

sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
one = np.eye(2)


def thermal_state(H_over_kT):
    energy, vec = np.linalg.eigh(H_over_kT)
    weight = np.exp(-(energy - energy.min()))
    return (vec * (weight / weight.sum())) @ vec.conj().T


def mean(rho, operator):
    return np.trace(rho @ operator).real


def polarization(nu, T):
    return np.tanh(h * nu / (2 * k * T))


nu, T = 9.5e9, 300.0
x = h * nu / (k * T)
P = polarization(nu, T)
B = h * nu / (g * mu_B)

# Polarization from a diagonalized Zeeman Hamiltonian in a tilted field
direction = np.array([0.48, 0.60, 0.64])
spin_n = direction[0] * sx + direction[1] * sy + direction[2] * sz
for g_test in (g, 4.0):
    for temperature in (300.0, 0.3):
        field = h * nu / (g_test * mu_B)
        rho = thermal_state(g_test * mu_B * field * spin_n / (2 * k * temperature))
        assert np.isclose(-mean(rho, spin_n), polarization(nu, temperature),
                          rtol=1e-9)
linear_error = (x / 2) / P - 1
assert np.isclose(linear_error, x**2 / 12, rtol=1e-4)
assert abs(100 * P - 0.08) < 0.005

# Energy absorbed from a linearly oscillating field by a thermal spin
# (time in units of the inverse angular resonance frequency)
x_test, drive, duration, steps = 1.3, 0.1, 20.0, 4000
dt = duration / steps
propagator = np.eye(2, dtype=complex)
for i in range(steps):
    H_mid = sz / 2 + drive * np.cos((i + 0.5) * dt) * sx
    propagator = expm(-1j * H_mid * dt) @ propagator
flip_up = abs(propagator[0, 1])**2
flip_down = abs(propagator[1, 0])**2
rho = thermal_state(x_test * sz / 2)
rho_after = propagator @ rho @ propagator.conj().T
absorbed = mean(rho_after - rho, sz / 2)
assert flip_up > 0.1 and np.isclose(flip_up, flip_down, rtol=1e-9)
assert np.isclose(absorbed, np.tanh(x_test / 2) * flip_up, rtol=1e-9)

# Saturation: steady state of the Bloch equations on resonance
T1, T2, B1 = 20e-6, 0.1e-6, 0.01                              # s, s, G
gamma = g * mu_B / hbar


def driven_values(B1_value):
    rate = (gamma * B1_value)**2 * T2 / 2
    return rate, 2 * rate * T1


for B1_test in (B1, 0.1):
    w1 = gamma * B1_test
    bloch = np.array([[-1 / T2, 0, 0], [0, -1 / T2, w1], [0, -w1, -1 / T1]])
    steady = np.linalg.solve(bloch, [0, 0, -P / T1])
    W_test, s_test = driven_values(B1_test)
    assert np.isclose(steady[2], P / (1 + s_test), rtol=1e-9)
    # the driving torque supplies the energy: half a quantum per unit of P
    assert np.isclose(w1 * steady[1] / 2, W_test * P / (1 + s_test), rtol=1e-9)
W, s = driven_values(B1)

# Spin noise from explicit binomial sums
N_test, x_test = 100, 0.2
lower = np.arange(N_test + 1)
prob = binom.pmf(lower, N_test, 1 / (1 + np.exp(-x_test)))
excess = 2 * lower - N_test
average = np.sum(prob * excess)
deviation = np.sqrt(np.sum(prob * (excess - average)**2))
assert np.isclose(average / deviation, np.sqrt(N_test) * np.sinh(x_test / 2),
                  rtol=1e-9)
N_equal = 1 / np.sinh(x / 2)**2

# Trap with zero, one or two electrons: trace over Fock space
lowering = np.array([[0, 1], [0, 0]], complex)
c_up, c_dn = np.kron(lowering, one), np.kron(sz, lowering)
n_up, n_dn = c_up.conj().T @ c_up, c_dn.conj().T @ c_dn
flip = c_up.conj().T @ c_dn + c_dn.conj().T @ c_up


def single_fraction(U_over_kT, x_value):
    return 1 / (1 + np.exp(-U_over_kT / 2) / np.cosh(x_value / 2))


U = 0.2                                                       # eV
u = U * eV / (k * T)
for u_test, x_test in ((u, x), (-u, x), (1.5, 0.9), (-1.5, 0.9)):
    H = -u_test / 2 * (n_up + n_dn) + u_test * n_up @ n_dn + x_test / 2 * flip
    rho = thermal_state(H)
    f1 = single_fraction(u_test, x_test)
    assert np.isclose(mean(rho, n_up + n_dn), 1, rtol=1e-9)
    assert np.isclose(mean(rho, n_up + n_dn - 2 * n_up @ n_dn), f1, rtol=1e-9)
    assert np.isclose(-mean(rho, flip), f1 * np.tanh(x_test / 2), rtol=1e-8)

# Singlet content of two independent spins, before and after saturating one
singlet = np.array([0, 1, -1, 0]) / np.sqrt(2)
projector = np.outer(singlet, singlet)
rho_one = thermal_state(0.5 * sz)
P_test = -mean(rho_one, sz)
before = mean(np.kron(rho_one, rho_one), projector)
after = mean(np.kron(one / 2, rho_one), projector)
assert np.isclose(before, (1 - P_test**2) / 4, rtol=1e-9)
assert np.isclose(after / before - 1, P_test**2 / (1 - P_test**2), rtol=1e-9)
pair_contrast = P**2 / (1 - P**2)

# Coupled spin pairs by diagonalization
z1, z2 = np.kron(sz, one), np.kron(one, sz)
dot = sum(np.kron(a, a) for a in (sx, sy, sz)) / 4


def pair_polarization(x_value, coupling):
    rho_pair = thermal_state(x_value * (z1 + z2) / 2 + coupling)
    return -mean(rho_pair, z1 + z2) / 2


def exchange_factor(J_over_kT):
    return 4 / (3 + np.exp(J_over_kT))


for j in (0.04, 1.0, 4.0):
    ratio = pair_polarization(x, j * dot) / P
    assert np.isclose(ratio, exchange_factor(j), rtol=1e-5)
d = 1e-3
dipolar = d * (dot - 3 * z1 @ z2 / 4)
assert np.isclose(pair_polarization(1e-3, dipolar) / np.tanh(5e-4) - 1,
                  d / 2, rtol=0.01)

# Charge-trap film, single cell, and neglected interactions
density, thickness, side, area = 5e18, 6e-7, 30e-7, 1.0       # cm units
N_film = density * thickness * area
N_cell = density * thickness * side**2
gross_power = N_film * (1 + P / (1 + s)) / 2 * W * h * nu * 1e-7
net_power = N_film * P / (1 + s) * W * h * nu * 1e-7
spacing = density**(-1 / 3)
D = (g * mu_B)**2 / spacing**3
J0, decay = 1.0, 0.3                                          # eV, nm
n_nm = density * 1e-21


def exchange_loss(r):
    return 1 - exchange_factor(J0 * eV * np.exp(-2 * r / decay) / (k * T))


loss = quad(lambda r: exchange_loss(r) * 4 * np.pi * n_nm * r**2
            * np.exp(-4 * np.pi * n_nm * r**3 / 3), 0, 10,
            points=[0.3, 0.6, 1.0, 2.0], limit=200)[0]
count = 200000
box = (count / n_nm)**(1 / 3)
positions = np.random.default_rng(7).random((count, 3)) * box
distance = cKDTree(positions, boxsize=box).query(positions, k=2)[0][:, 1]
sampled_loss = exchange_loss(distance).mean()
# rare close pairs leave a sampling error of roughly five percent
assert abs(sampled_loss / loss - 1) < 0.25

print(f"frequency: {nu/1e9:.1f} GHz")
print(f"temperature: {T:.0f} K")
print(f"free-electron g: {g:.4f}")
print(f"resonance field: {B:.0f} G = {B/1e4:.4f} T")
print(f"quantum h nu: {h*nu/eV*1e6:.2f} microeV")
print(f"thermal energy kT: {k*T/eV*1e3:.2f} meV")
print(f"h nu/k: {h*nu/k:.4f} K")
print(f"x = h nu/kT: {x:.4e}")
print(f"polarization P: {100*P:.4f} percent")
print(f"lower population: {50*(1+P):.4f} percent")
print(f"upper population: {50*(1-P):.4f} percent")
print(f"excess per million spins: {1e6*P:.0f}")
print(f"relative error of x/2: {linear_error:.2e}")
print(f"P at 358 K: {100*polarization(nu,358):.4f} percent")
print(f"P at 77 K: {100*polarization(nu,77):.3f} percent")
print(f"P at 4.2 K: {100*polarization(nu,4.2):.2f} percent")
print(f"P at 94 GHz, 300 K: {100*polarization(94e9,T):.3f} percent")
print(f"T for P = 10 percent: {h*nu/(2*k*np.arctanh(0.1)):.2f} K")
print(f"unpaired-electron density: {density:.1e} cm^-3")
print(f"film thickness: {thickness*1e7:.0f} nm")
print(f"film area: {area:.0f} cm^2")
print(f"cell side: {side*1e7:.0f} nm")
print(f"spins in film: {N_film:.2e}")
print(f"excess spins in film: {N_film*P:.2e}")
print(f"spins in cell: {N_cell:.1f}")
print(f"mean excess in cell: {N_cell*P:.4f}")
print(f"spin noise in cell: {np.sqrt(N_cell*(1-P**2)):.2f}")
print(f"N where mean excess = noise: {N_equal:.2e}")
print(f"T1: {T1*1e6:.0f} microseconds")
print(f"T2: {T2*1e6:.1f} microseconds")
print(f"rotating field B1: {B1:.2f} G")
print(f"low-power homogeneous half-width: {1/(gamma*T2):.2f} G")
print(f"induced rate W: {W:.0f} s^-1")
print(f"saturation parameter s: {s:.4f}")
print(f"driven polarization: {100*P/(1+s):.4f} percent")
print(f"loss of P by saturation: {100*s/(1+s):.1f} percent")
print(f"gross absorbed power: {gross_power*1e9:.2f} nW")
print(f"net absorbed power: {net_power*1e12:.1f} pW")
print(f"net/gross power: {100*net_power/gross_power:.3f} percent")
print(f"on-site energy magnitude: {U:.1f} eV")
print(f"single fraction, U > 0: {100*single_fraction(u,x):.1f} percent")
print(f"single fraction, U < 0: {100*single_fraction(-u,x):.1f} percent")
print(f"P per trap, U < 0: {100*P*single_fraction(-u,x):.5f} percent")
print(f"thermal pair contrast: {pair_contrast:.2e}")
print(f"trap spacing, inverse cube root of density: {spacing*1e7:.2f} nm")
print(f"dipolar D/h at spacing: {D/h/1e6:.3f} MHz")
print(f"relative dipolar change of P, pair along field: {D/(2*k*T):.1e}")
print(f"exchange prefactor J0: {J0:.1f} eV")
print(f"wavefunction decay length a: {decay:.1f} nm")
print(f"mean exchange loss of P, isolated pairs in bulk: {100*loss:.2f} percent")
print(f"same from random traps: {100*sampled_loss:.2f} percent")
print("done: every assertion held")
```

It prints:

```
frequency: 9.5 GHz
temperature: 300 K
free-electron g: 2.0023
resonance field: 3390 G = 0.3390 T
quantum h nu: 39.29 microeV
thermal energy kT: 25.85 meV
h nu/k: 0.4559 K
x = h nu/kT: 1.5198e-03
polarization P: 0.0760 percent
lower population: 50.0380 percent
upper population: 49.9620 percent
excess per million spins: 760
relative error of x/2: 1.92e-07
P at 358 K: 0.0637 percent
P at 77 K: 0.296 percent
P at 4.2 K: 5.42 percent
P at 94 GHz, 300 K: 0.752 percent
T for P = 10 percent: 2.27 K
unpaired-electron density: 5.0e+18 cm^-3
film thickness: 6 nm
film area: 1 cm^2
cell side: 30 nm
spins in film: 3.00e+12
excess spins in film: 2.28e+09
spins in cell: 27.0
mean excess in cell: 0.0205
spin noise in cell: 5.20
N where mean excess = noise: 1.73e+06
T1: 20 microseconds
T2: 0.1 microseconds
rotating field B1: 0.01 G
low-power homogeneous half-width: 0.57 G
induced rate W: 1550 s^-1
saturation parameter s: 0.0620
driven polarization: 0.0716 percent
loss of P by saturation: 5.8 percent
gross absorbed power: 14.65 nW
net absorbed power: 20.9 pW
net/gross power: 0.143 percent
on-site energy magnitude: 0.2 eV
single fraction, U > 0: 98.0 percent
single fraction, U < 0: 2.0 percent
P per trap, U < 0: 0.00156 percent
thermal pair contrast: 5.77e-07
trap spacing, inverse cube root of density: 5.85 nm
dipolar D/h at spacing: 0.260 MHz
relative dipolar change of P, pair along field: 2.1e-08
exchange prefactor J0: 1.0 eV
wavefunction decay length a: 0.3 nm
mean exchange loss of P, isolated pairs in bulk: 0.36 percent
same from random traps: 0.35 percent
done: every assertion held
```
